# Longitudinal X Phonons in a Nearest-Neighbour Zinc-Blende Crystal: verification in Python

```python
"""
Longitudinal phonons at X in a nearest-neighbour zinc-blende crystal.

Result under test: at q = (2 pi/a)(1,0,0) the longitudinal modes have
omega^2 = 4 alpha/M, each with only the sublattice of mass M moving;
the heavier atom moves in LA and the lighter atom in LO.

k_r, k_t : stretching and transverse force constants of a bond (N/m)
alpha    : (k_r + 2 k_t)/3, diagonal element of the bond tensor
beta     : (k_r - k_t)/3, size of its off-diagonal elements
theta    : q a/4;  share : fraction of a mode's kinetic energy
k2       : second-neighbour spring inside one sublattice (N/m)
The crystal is a real-space supercell; its Hessian is assembled spring by
spring and projected on plane waves, with no use of the derived formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.special import zeta
from pyscf.data.elements import MASSES

k_r, k_t = 145.0, 10.0
alpha, beta = (k_r + 2 * k_t) / 3, (k_r - k_t) / 3
a = 0.565e-9
temperature = 300.0
born_charge, eps_inf = 2.2, 11.0
u = const.atomic_mass
materials = {"GaAs": (("Ga", "As"), np.array([MASSES[31], MASSES[33]]) * u),
             "InP": (("In", "P"), np.array([MASSES[49], MASSES[15]]) * u)}

# Supercell: n_cells cubic cells along x; integer coordinates in units a/4.
n_cells = 20
period = np.array([4 * n_cells, 4, 4])
fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
sites, species = [], []
for cell in range(n_cells):
    for base in fcc:
        for kind in (0, 1):
            sites.append(tuple((np.array(base) + kind + [4 * cell, 0, 0]) % period))
            species.append(kind)
index = {site: i for i, site in enumerate(sites)}
species = np.array(species)
x_int = np.array([s[0] for s in sites])
bonds = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
second = [(0, 2, 2), (0, 2, -2), (2, 0, 2), (2, 0, -2), (2, 2, 0), (2, -2, 0)]


def hessian(k2=(0.0, 0.0)):
    """Second derivatives of the total spring energy (N/m)."""
    h = np.zeros((3 * len(sites), 3 * len(sites)))

    def add_spring(i, vector, stretch, bend):
        j = index[tuple((np.array(sites[i]) + vector) % period)]
        n = np.array(vector) / np.linalg.norm(vector)
        t = stretch * np.outer(n, n) + bend * (np.eye(3) - np.outer(n, n))
        si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        h[si, si] += t
        h[sj, sj] += t
        h[si, sj] -= t
        h[sj, si] -= t

    for i, kind in enumerate(species):
        if kind == 0:
            for vector in bonds:
                add_spring(i, vector, k_r, k_t)
        if k2[kind] != 0:
            for vector in second:
                add_spring(i, vector, k2[kind], 0.0)
    return h


def modes(h, m, masses):
    """All six modes at q = (m/n_cells)(2 pi/a) along x."""
    basis = np.zeros((3 * len(sites), 6), complex)
    wave = np.exp(2j * np.pi * m * x_int / (4 * n_cells)) / np.sqrt(4 * n_cells)
    for i, kind in enumerate(species):
        for c in range(3):
            basis[3 * i + c, 3 * kind + c] = wave[i]
    root = np.sqrt(np.repeat(masses, 3))
    d = basis.conj().T @ h @ basis / np.outer(root, root)
    return np.linalg.eigh(d)


def longitudinal(h, m, masses):
    """omega^2 and kinetic-energy shares [mode, species], lower mode first."""
    w2, vec = modes(h, m, masses)
    weight = np.abs(vec) ** 2
    chosen = np.where(weight[0] + weight[3] > 0.99)[0]
    assert len(chosen) == 2
    return w2[chosen], weight[[0, 3]][:, chosen].T


def mev(w2):
    return 1e3 * const.hbar * np.sqrt(w2) / const.e


def wavenumber(w2):
    return np.sqrt(w2) / (2 * np.pi * const.c) / 100


def heavy_share(masses, coupling_ratio):
    """Derived share of the heavy atom in the lower mode."""
    dm = abs(masses[0] - masses[1])
    return 0.5 * (1 + dm / np.sqrt(dm**2 + 4 * masses.prod() * coupling_ratio**2))


h_nn = hessian()

# Real-space force test: displace one sublattice only, in the X pattern.
for kind in (0, 1):
    pattern = np.zeros((len(sites), 3))
    moving = species == kind
    pattern[moving, 0] = np.cos(np.pi * (x_int[moving] - kind) / 2)
    force = -(h_nn @ pattern.ravel()).reshape(-1, 3)
    assert np.abs(force[~moving]).max() < 1e-9 * k_r
    assert np.allclose(force[moving], -4 * alpha * pattern[moving], atol=1e-9 * k_r)

print(f"k_r = {k_r:.0f} N/m, k_t = {k_t:.0f} N/m (both materials)")
print(f"alpha = {alpha:.1f} N/m, beta = {beta:.1f} N/m, 4 alpha = {4*alpha:.1f} N/m")
for name, (labels, masses) in materials.items():
    heavy = int(np.argmax(masses))
    light = 1 - heavy
    inv_sum = np.sum(1 / masses)
    # Dispersion, separation of branches and mixing along the whole line.
    for m in range(1, n_cells + 1):
        theta = np.pi * m / (2 * n_cells)
        w2, share = longitudinal(h_nn, m, masses)
        root = np.sqrt(inv_sum**2 - 4 * np.sin(theta)**2 / masses.prod())
        assert np.allclose(w2, 2 * alpha * np.array([inv_sum - root, inv_sum + root]), rtol=1e-8)
        assert w2[1] > w2[0] * 1.01
        assert abs(share[0, heavy] - heavy_share(masses, np.cos(theta))) < 1e-8
    w2_x, share_x = w2, share
    assert np.allclose(w2_x, 4 * alpha / masses[[heavy, light]], rtol=1e-9)
    assert share_x[0, heavy] > 1 - 1e-9 and share_x[1, light] > 1 - 1e-9
    # The lower branch is sound at small q.
    w2_small, _ = longitudinal(h_nn, 1, masses)
    speed = a / 2 * np.sqrt(alpha / masses.sum())
    assert abs(np.sqrt(w2_small[0]) / (2 * np.pi / (a * n_cells)) / speed - 1) < 0.01
    # Transverse modes at X: two degenerate pairs, both atoms moving.
    w2_all, vec = modes(h_nn, n_cells, masses)
    weight = np.abs(vec) ** 2
    trans = np.where(weight[0] + weight[3] < 0.01)[0]
    ta_share = weight[3 * heavy:3 * heavy + 3, trans[0]].sum()
    assert abs(ta_share - heavy_share(masses, beta / alpha)) < 1e-8
    root_t = np.sqrt(inv_sum**2 - 4 * (1 - (beta / alpha)**2) / masses.prod())
    w2_t = 2 * alpha * np.array([inv_sum - root_t, inv_sum + root_t])
    assert np.allclose(w2_all[trans], np.repeat(w2_t, 2), rtol=1e-8)
    # Optical modes at the zone centre.
    w2_gamma = modes(h_nn, 0, masses)[0][-1]
    assert abs(w2_gamma / (4 * alpha * inv_sum) - 1) < 1e-9
    # Second-neighbour springs on the heavy sublattice reverse the order.
    k2_flip = 0.5 * alpha * (masses[heavy] / masses[light] - 1)
    for factor, lower_mover in ((0.9, heavy), (1.1, light)):
        k2 = [0.0, 0.0]
        k2[heavy] = factor * k2_flip
        w2_k2, share = longitudinal(hessian(k2), n_cells, masses)
        assert share[0, lower_mover] > 1 - 1e-8
        stiff = 4 * alpha + 8 * np.array(k2)
        assert np.allclose(w2_k2, np.sort(stiff / masses), rtol=1e-8)
    occupation = 1 / np.expm1(const.hbar * np.sqrt(w2_x) / (const.k * temperature))
    print(f"--- {name}: M({labels[0]}) = {masses[0]/u:.2f} u, M({labels[1]}) = {masses[1]/u:.2f} u")
    for b, branch in enumerate(("LA", "LO")):
        mover = int(np.argmax(share_x[b]))
        print(f"{branch}(X): {mev(w2_x[b]):.2f} meV = {wavenumber(w2_x[b]):.1f} cm^-1, "
              f"moving atom {labels[mover]}, share {share_x[b, mover]:.6f}")
    print(f"ratio LO/LA at X = {np.sqrt(w2_x[1]/w2_x[0]):.4f}")
    print(f"occupation at {temperature:.0f} K: LA {occupation[0]:.3f}, LO {occupation[1]:.3f}")
    for m in (19, 18, 10):
        s = longitudinal(h_nn, m, masses)[1][0, heavy]
        print(f"share of {labels[heavy]} in LA at {m/n_cells:.2f} of Gamma-X: {s:.3f}")
    print(f"TA(X) {mev(w2_t[0]):.2f} meV, TO(X) {mev(w2_t[1]):.2f} meV, "
          f"share of {labels[heavy]} in TA {ta_share:.3f}")
    print(f"optical energy at Gamma = {mev(w2_gamma):.2f} meV")
    print(f"k2 on {labels[heavy]} that reverses LA and LO = {k2_flip:.2f} N/m "
          f"= {100*k2_flip/alpha:.1f} % of alpha")
    if name == "GaAs":
        gaas_w2, gaas_masses, gaas_speed = w2_x, masses, speed
        gaas_occ, gaas_heavy = occupation, heavy

# Equal masses: degenerate at X, equally shared just before X.
equal = np.full(2, gaas_masses.mean())
w2_equal, _ = longitudinal(h_nn, n_cells, equal)
assert abs(w2_equal[1] / w2_equal[0] - 1) < 1e-9
_, share_equal = longitudinal(h_nn, n_cells - 1, equal)
assert np.allclose(share_equal, 0.5, atol=1e-8)

# One-sublattice motion with unequal second-neighbour springs on both sublattices.
_, share_general = longitudinal(hessian((3.0, 7.0)), n_cells, gaas_masses)
assert np.allclose(share_general.max(axis=1), 1, atol=1e-8)


def damped_sum(offset, width, reach=18):
    """Sum of -d2(1/r)/dx2 exp(i q x) over an fcc lattice at X, lengths in a."""
    g = np.arange(-2 * reach, 2 * reach + 1)
    i, j, k = np.meshgrid(g, g, g, indexing="ij")
    keep = (i + j + k) % 2 == 0
    x, y, z = (c[keep] / 2 + offset for c in (i, j, k))
    r2 = x * x + y * y + z * z
    away = r2 > 1e-12
    x, r2 = x[away], r2[away]
    term = -(3 * x * x - r2) / r2**2.5
    return np.sum(term * np.exp(2j * np.pi * x - r2 / width**2))


# Same-sublattice Coulomb sum; the damping error falls as 1/width^2.
s4, s5 = damped_sum(0.0, 4.0).real, damped_sum(0.0, 5.0).real
coulomb_3d = (25 * s5 - 16 * s4) / 9
# The same sum plane by plane: one plane directly, the others in Fourier form.
beta_half = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
coulomb_planes = 2 * np.sqrt(2) * 4 * zeta(1.5) * beta_half
for plane in range(1, 7):
    for p in range(-6, 7):
        for r in range(-6, 7):
            g = 2 * np.pi * np.sqrt(2) * np.hypot(p, r)
            phase = (-1.0) ** (plane * (p + r))
            coulomb_planes -= 2 * (-1.0)**plane * 4 * np.pi * g * np.exp(-g * plane / 2) * phase
assert abs(coulomb_3d / coulomb_planes - 1) < 0.01
# The Coulomb coupling between the sublattices vanishes for longitudinal motion.
assert abs(damped_sum(0.25, 4.0)) < 1e-3 * coulomb_planes

k_coulomb = (born_charge * const.e)**2 / (4 * np.pi * const.epsilon_0 * eps_inf * a**3) * coulomb_planes
w2_coulomb = gaas_w2 * (1 + k_coulomb / (4 * alpha))
mass_heavy = gaas_masses[gaas_heavy]
rms = np.sqrt(const.hbar * (2 * gaas_occ[0] + 1) / (2 * mass_heavy * np.sqrt(gaas_w2[0])))
bond_length = np.sqrt(3) * a / 4
print("--- GaAs: sizes of neglected effects")
print(f"a = {a*1e9:.3f} nm, bond length = {bond_length*1e9:.4f} nm")
print(f"model LA sound speed = {gaas_speed/1e3:.2f} km/s")
print(f"effective charge = {born_charge:.1f} e, electronic permittivity = {eps_inf:.0f}")
print(f"Coulomb lattice sum at X = {coulomb_planes:.2f} /a^3 (3D sum {coulomb_3d:.2f})")
print(f"Coulomb constant, each sublattice = {k_coulomb:.2f} N/m "
      f"= {100*k_coulomb/(4*alpha):.1f} % of 4 alpha")
print(f"with Coulomb term: LA {mev(w2_coulomb[0]):.2f} meV, LO {mev(w2_coulomb[1]):.2f} meV")
print(f"rms displacement of heavy atom (all oscillators at LA energy, {temperature:.0f} K) "
      f"= {rms*1e9:.5f} nm")
print(f"rms displacement / bond length = {100*rms/bond_length:.2f} %")
print("all tests passed")
```

Printed output:

```
k_r = 145 N/m, k_t = 10 N/m (both materials)
alpha = 55.0 N/m, beta = 45.0 N/m, 4 alpha = 220.0 N/m
--- GaAs: M(Ga) = 69.72 u, M(As) = 74.92 u
LA(X): 27.68 meV = 223.2 cm^-1, moving atom As, share 1.000000
LO(X): 28.69 meV = 231.4 cm^-1, moving atom Ga, share 1.000000
ratio LO/LA at X = 1.0366
occupation at 300 K: LA 0.522, LO 0.492
share of As in LA at 0.95 of Gamma-X: 0.708
share of As in LA at 0.90 of Gamma-X: 0.612
share of As in LA at 0.50 of Gamma-X: 0.525
TA(X) 12.01 meV, TO(X) 38.01 meV, share of As in TA 0.522
optical energy at Gamma = 39.87 meV
k2 on As that reverses LA and LO = 2.05 N/m = 3.7 % of alpha
--- InP: M(In) = 114.82 u, M(P) = 30.97 u
LA(X): 22.36 meV = 180.3 cm^-1, moving atom In, share 1.000000
LO(X): 43.05 meV = 347.2 cm^-1, moving atom P, share 1.000000
ratio LO/LA at X = 1.9253
occupation at 300 K: LA 0.727, LO 0.233
share of In in LA at 0.95 of Gamma-X: 0.997
share of In in LA at 0.90 of Gamma-X: 0.988
share of In in LA at 0.50 of Gamma-X: 0.853
TA(X) 11.76 meV, TO(X) 47.06 meV, share of In in TA 0.826
optical energy at Gamma = 48.51 meV
k2 on In that reverses LA and LO = 74.44 N/m = 135.3 % of alpha
--- GaAs: sizes of neglected effects
a = 0.565 nm, bond length = 0.2447 nm
model LA sound speed = 4.27 km/s
effective charge = 2.2 e, electronic permittivity = 11
Coulomb lattice sum at X = 17.34 /a^3 (3D sum 17.33)
Coulomb constant, each sublattice = 9.76 N/m = 4.4 % of 4 alpha
with Coulomb term: LA 28.29 meV, LO 29.32 meV
rms displacement of heavy atom (all oscillators at LA energy, 300 K) = 0.00454 nm
rms displacement / bond length = 1.85 %
all tests passed
```
